\section*{Estimating an escape rate when some pulses end without switching, part 2}

A magnetic cell is put in its initial state and given a voltage pulse, in $N$ independent trials with pulse lengths $T_i$ fixed beforehand. The task is to estimate its escape rate $\Gamma$, assumed constant and common to all trials. Trial $i$ waits for a time $t_i$ in the initial state: until the switch ($\delta_i=1$) or, without one, until the pulse ends ($\delta_i=0$). The likelihood of the record is
\begin{equation}
L(\Gamma)=\prod_{i=1}^{N}\Gamma^{\delta_i}e^{-\Gamma t_i}
=\Gamma^{k}e^{-\Gamma W},
\qquad k=\sum_{i=1}^{N}\delta_i,\quad W=\sum_{i=1}^{N}t_i .
\label{eq:L}
\end{equation}
For $k\ge1$ its maximum is at $\hat\Gamma=k/W$, with standard error about $\hat\Gamma/\sqrt{k}$. The probability of being unswitched at time $t$ is $S(t)=e^{-\Gamma t}$.

$E$ denotes the average over repeated experiments. For one pulse of length $T$, $E[t]=\int_0^T S(u)\,du$ and $E[\delta t]=\Gamma J$, with $J=\int_0^Tu\,e^{-\Gamma u}du$; $J_i$ is this integral for $T=T_i$. Also,
\begin{equation}
E[k]=\Gamma E[W].
\label{eq:balance}
\end{equation}
\begin{equation}
\sigma_{\hat\Gamma}\approx\frac{\sqrt{E[k]}}{E[k]/\Gamma}
=\frac{\Gamma}{\sqrt{E[k]}},
\qquad E[k]=\sum_{i=1}^{N}\left(1-e^{-\Gamma T_i}\right).
\label{eq:sigma}
\end{equation}

In small experiments $\hat\Gamma$ is somewhat too high on average. With $w=E[W]$ and $M=k-\Gamma W$, this bias is
\begin{equation}
E[\hat\Gamma]-\Gamma\approx-\frac{E[MW]}{w^2},
\end{equation}
where $E[MW]=-\Gamma\sum_iJ_i$. The next question asks how large it is.

The questioner's record, which is simulated, has six pulses of 4~$\mu$s and six of 8~$\mu$s, with $k=6$, $W=47.78~\mu$s and $\hat\Gamma=0.126~\mu\mathrm{s}^{-1}$. The true rate is $0.1727~\mu\mathrm{s}^{-1}$. It was chosen from a barrier model for a uniformly magnetized, axially symmetric layer of a magnetic tunnel junction: the barrier is $60(1-V/V_c)^2$ times the thermal energy at 300~K, with pulse voltage $V=0.31$~V, critical voltage $V_c=0.50$~V and attempt rate $1000~\mu\mathrm{s}^{-1}$.

Q: How large is it?

A: Let $x_i=\Gamma T_i$. Integration by parts gives
\begin{equation}
J_i=-\frac{T_ie^{-x_i}}{\Gamma}+\frac{1-e^{-x_i}}{\Gamma^2}
=\frac{1-e^{-x_i}(1+x_i)}{\Gamma^2}.
\end{equation}
Dividing the bias by $\Gamma$ and using $w=E[k]/\Gamma$,
\begin{equation}
\frac{E[\hat\Gamma]-\Gamma}{\Gamma}\approx
\frac{\sum_i\left[1-e^{-x_i}(1+x_i)\right]}{E[k]^2}.
\end{equation}
For a fixed mixture of pulse lengths this falls as $1/N$, faster than the relative scatter, which falls as $1/\sqrt N$. For twelve trials like yours the formula gives 5.9 per cent, and 200\,000 simulated repetitions gave 6.5 per cent. For 48 trials the values are 1.48 and 1.46 per cent, the latter with a sampling uncertainty of about 0.04. In these averages a record without switches counts as $\hat\Gamma=0$.

Q: My estimate was too low, however, not too high.

A: The bias is a property of the average over many experiments. A single experiment of your size scatters far more than 6 per cent. A larger simulated record, with 1000 pulses of each length, had 1290 switches in $7138.90~\mu$s of waiting:
\begin{equation}
\hat\Gamma=\frac{1290}{7138.90~\mu\mathrm{s}}=0.1807~\mu\mathrm{s}^{-1},
\qquad
\frac{\hat\Gamma}{\sqrt{1290}}=0.0050~\mu\mathrm{s}^{-1}.
\end{equation}
In other units this is $(1.81\pm0.05)\times10^5~\mathrm{s}^{-1}$. It lies 1.6 standard errors above the true $0.1727~\mu\mathrm{s}^{-1}$, an unremarkable deviation.

Q: With that many trials, surely discarding the unswitched pulses does little harm.

A: More data do not cure it. The switched trials waited for $3362.90~\mu$s in all, so discarding the rest gives $1290/3362.90=0.384~\mu\mathrm{s}^{-1}$, more than twice the true rate. The large-sample value follows from averages already known. The mean number of switches per trial is $1-e^{-x}$, and the mean time contributed by switched trials is $E[\delta t]=\Gamma J$. Hence
\begin{equation}
\Gamma_{\text{discard}}
=\Gamma\,\frac{\sum_i(1-e^{-x_i})}{\sum_i[1-e^{-x_i}(1+x_i)]}.
\end{equation}
For equal numbers of 4 and 8~$\mu$s pulses this is $0.389~\mu\mathrm{s}^{-1}$.

The limit of short pulses shows what has gone wrong. For one pulse length and $x\ll1$, the numerator is about $x$ and the denominator about $x^2/2$, so $\Gamma_{\text{discard}}\approx2\Gamma/x=2/T$. The true rate has dropped out. The few switches are spread almost evenly over the pulse, their mean time is $T/2$, and the result measures the pulse generator's setting.

Q: Suppose I do not trust my timing. I could use one pulse length and count how many cells switched.

A: That is legitimate. The probability of switching is $P=1-e^{-\Gamma T}$. Replacing $P$ by the observed fraction $k/N$ and solving for the rate gives
\begin{equation}
\hat\Gamma_{\text{count}}=-\frac1T\ln\left(1-\frac kN\right).
\end{equation}
It is consistent, but it does not use the switching times. To find the cost, note that $k/N$ has variance $P(1-P)/N$, and that a small change in $P$ changes $\Gamma$ by $d\Gamma/dP=1/[T(1-P)]$. To leading order for large $N$,
\begin{equation}
\frac{\operatorname{Var}\hat\Gamma_{\text{count}}}{\Gamma^2}
\approx\frac{1}{x^2(1-P)^2}\,\frac{P(1-P)}{N}
=\frac{P}{Nx^2(1-P)}=\frac{e^x-1}{Nx^2}.
\end{equation}
The timed estimate has relative variance $1/E[k]=1/[N(1-e^{-x})]$. The ratio is
\begin{equation}
\frac{\operatorname{Var}\hat\Gamma_{\text{count}}}{\operatorname{Var}\hat\Gamma}
\approx\frac{(e^x-1)(1-e^{-x})}{x^2}
=\left[\frac{2\sinh(x/2)}{x}\right]^2 .
\end{equation}
The last form follows from $e^x-1=2e^{x/2}\sinh(x/2)$ and $1-e^{-x}=2e^{-x/2}\sinh(x/2)$.

Q: When does the timing pay?

A: When pulses are long compared with $1/\Gamma$. For $x\ll1$ the ratio tends to one: a switch somewhere in a very short pulse says nearly as much as its exact time. For 2000 pulses of 20~$\mu$s at our true rate, $x=3.45$ and the formula gives 2.49. A simulation with 4000 repetitions gave 2.56. Counting alone would then need about two and a half times as many pulses for the same precision. If every cell switches, the counting estimate is infinite, while $k/W$ remains finite.

Q: Now take the opposite extreme. I read a cell a million times, for 10~ns each, and it never switches. Your formula gives zero. Am I to report that it cannot switch?

A: No. With $k=0$ the likelihood is $e^{-\Gamma W}$, which decreases from its largest value at $\Gamma=0$. There is no maximum at a positive rate, and the data support an upper limit. Ask which rate would have produced a record without switches in 5 per cent of such experiments:
\begin{equation}
e^{-\Gamma_{95}W}=0.05
\qquad\Longrightarrow\qquad
\Gamma_{95}=\frac{-\ln0.05}{W}\approx\frac{3.0}{W}.
\end{equation}
Here $W=10^6\times10~\mathrm{ns}=10^4~\mu\mathrm{s}=0.01$~s, so $\Gamma_{95}=300~\mathrm{s}^{-1}$. Larger rates would have given a record without switches less than 5 per cent of the time. This is a 95 per cent upper limit at that read voltage, not an estimate of the rate.

Q: Does the cell really feel the full 10~ns?

A: That is a serious question for short pulses. If the first 5~ns of each pulse were ineffective, the useful waiting time would be halved and the limit would double. For microsecond pulses the same delay matters far less. To see how much, we must let the rate depend on the time since the start of the pulse.

Q: What does $k/W$ measure if the rate is not constant?

A: Call the time-dependent rate $h(t)$. The survival probability now obeys $dS/dt=-hS$. The probability of switching during a pulse is $\int_0^ThS\,dt$, and the mean waiting time is still $\int_0^TS\,dt$. For many repetitions of a set of pulses,
\begin{equation}
\frac kW\longrightarrow
\frac{\sum_i\int_0^{T_i}h(t)S(t)\,dt}{\sum_i\int_0^{T_i}S(t)\,dt}.
\end{equation}
This is an average of $h$ weighted by the probability that the cell is still waiting. It depends in general on the chosen pulse lengths, so it is no longer a property of the cell alone.

For a dead time $d$ followed by a constant rate $\Gamma$, each pulse with $T_i>d$ has switching probability $P_i'=1-e^{-\Gamma(T_i-d)}$ and mean waiting time $d+P_i'/\Gamma$. Therefore
\begin{equation}
\frac kW\longrightarrow
\Gamma\,\frac{\sum_iP_i'}{\sum_iP_i'+N\Gamma d}.
\end{equation}
With our two pulse lengths in equal numbers, $d=1~\mu$s lowers the result from 0.173 to $0.132~\mu\mathrm{s}^{-1}$, and a simulation of such delayed switching agrees to that accuracy. A delay of 5~ns lowers it by 0.14 per cent.

Q: Can I find out from my data whether the rate was constant?

A: You can look for a change. Divide each pulse at 2~$\mu$s and apply the same rule to both parts, counting the switches and the waiting time that fall in each. The large record gives
\begin{align}
\hat\Gamma_{\text{early}}&=\frac{593}{3377.27~\mu\mathrm{s}}
=0.1756\pm0.0072~\mu\mathrm{s}^{-1},\\
\hat\Gamma_{\text{late}}&=\frac{697}{3761.63~\mu\mathrm{s}}
=0.1853\pm0.0070~\mu\mathrm{s}^{-1}.
\end{align}
The difference is 0.96 of its standard error, so there is no evidence of a change. A change of a few per cent would probably have gone unnoticed, and even one of 10 per cent could easily have been missed.

Q: What if the rate is constant in each trial but differs between trials, because the pulse voltage fluctuates?

A: The fast trials then tend to leave first and the slow ones remain, so the late rate falls below the early one. The large-sample value of $k/W$ becomes a mean of the individual rates weighted by their waiting times, which favours the slow ones. In our barrier model, with the attempt rate held fixed, the rate responds strongly to voltage:
\begin{equation}
\frac{d\ln\Gamma}{d\ln V}
=2(60)\left(1-\frac{V}{V_c}\right)\frac{V}{V_c}
=120(0.38)(0.62)=28.3 .
\end{equation}
A voltage change of 1 per cent thus changes the rate by roughly 30 per cent in this model. The attempt rate also depends on voltage. For the uniformly magnetized layer, the escape rate from the Fokker--Planck equation gives about 25 in place of 28.3, and a real layer may differ further. For independent Gaussian fluctuations of 1 per cent rms and our two pulse lengths, the large-sample estimate is 0.18 per cent above the rate at the nominal voltage. So small a shift is particular to these pulse lengths. Very short pulses weight all trials equally and give the plain mean of the rates, which in this model is about 4 per cent above the nominal rate. Very long pulses weight each trial by its mean switching time $1/\Gamma$ and give a value about 4 per cent below it. Our pulses lie between these limits, where the two effects nearly cancel. The late rate would lie about 4 per cent below the early one, only 0.7 standard errors in the large record, so the division at 2~$\mu$s would probably not reveal fluctuations of this size. A constant calibration error acts differently: you would measure a rate correctly and assign it to the wrong voltage.

Q: How close is all this to a real junction?

A: The parameters are rough values for a perpendicular tunnel junction with a magnesium oxide barrier: 50~nm diameter, 1~nm oxide and a resistance-area product of $10~\Omega\,\mu\mathrm{m}^2$. The microsecond pulses are much longer than the nanosecond-scale write pulses of working memories; they suit a study of thermally activated switching. The field in the oxide is 3.1~MV/cm, below a rough breakdown field of 10~MV/cm. Real layers of this size need not reverse uniformly, which can alter the barrier law and hence the predicted rate by an amount not computed here. Joule heating also changes the rate. The power is 18.9~$\mu$W, and with a rough thermal resistance of 0.3~K/$\mu$W the temperature rises by 5.7~K. With the barrier energy, critical voltage and attempt rate held fixed, this raises the rate by 17 per cent. A real layer is likely to respond more strongly, because its anisotropy falls on heating: if the barrier energy and $V_c$ both fell by 0.1 per cent per kelvin, the rise would be 44 per cent. The figure is also sensitive to the rough thermal resistance; doubling it alone gives 37 per cent.

Q: Seventeen per cent is about six standard errors of the large record. Does it spoil the estimate?

A: It spoils a comparison with a prediction made for 300~K. It does not spoil $k/W$, which measures the rate of the cell as it is, heated or not, provided that the rate is steady. The warm-up does break that condition, but with a thermal time of 10~ns it shifts the large-sample estimate by 0.05 per cent relative to the heated rate. The 10~ns clock, which records each switch at the end of its tick, adds about half a tick to $W$ per switch and lowers the estimate by 0.09 per cent. These shifts are small beside the 2.8 per cent statistical error of the large record.

Q: And when should I refuse to use the formula?

A: When the end of the waiting carries information about the switch that was about to come. If an operator cuts a pulse short on seeing the signal begin to move, the unswitched trials are no longer ordinary survivals, and their factor $e^{-\Gamma t_i}$ is wrong. The same caution applies if the cell sometimes starts in the wrong state, or if it switches and returns before the detector responds. In each of these cases the likelihood used here no longer describes how the record arose, even if $k$ and $W$ have been added up correctly, and the record needs a model that includes the fault.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Stability at 300 K: 60
Attempt rate: 1000 1/us
Critical, pulse voltage: 0.50, 0.31 V
Barrier under pulse: 8.664 kT
True simulation rate: 0.17269 1/us
Mean switching time without cutoff: 5.791 us
Clock tick: 10 ns
Small record in us; * means unswitched
4 us pulses: 4.00* 4.00* 4.00* 4.00* 4.00* 0.95
8 us pulses: 2.95 0.92 8.00* 7.74 0.46 6.76
Small record: trials 12, switches 6
Small total waiting time: 47.78 us
Small rate k/W: 0.12558 1/us
Small rate, numerical maximum: 0.12558 1/us
Small standard error: 0.05127 1/us
Bias, 12 trials: MC 6.48, formula 5.94 %
Bias, 48 trials: MC 1.46, formula 1.48 %
Scatter, 480 trials: MC 5.83, formula 5.78 %
Large record: trials 2000, switches 1290
Large total waiting time: 7138.90 us
Large rate: 0.18070 +/- 0.00503 1/us
Large rate converted: 180700 1/s
Waiting time of switched trials only: 3362.90 us
Rate if unswitched pulses dropped: 0.38360 1/us
Large-sample value if dropped: 0.38864 1/us
Early window 0-2 us: k 593, W 3377.27 us
Early rate: 0.17559 +/- 0.00721 1/us
Late window: k 697, W 3761.63 us
Late rate: 0.18529 +/- 0.00702 1/us
Early-late difference: -0.96 standard errors
Count-only test: 2000 pulses of 20 us
Variance ratio count-only/timed: MC 2.56, formula 2.49
No-switch reads: 1000000 of 10 ns
No-switch total waiting time: 10000 us
No-switch 95% upper limit: 299.6 1/s
Delay test 1 us: MC 0.13158, integral 0.13159 1/us
Start delay 5 ns: shift -0.138 %
Clock rounding shift: -0.086 %
Voltage spread 1 % rms: shift 0.18 %
Junction diameter: 50 nm
Resistance-area product: 10 ohm um2
Thermal resistance: 0.3 K/uW
Joule power: 18.87 uW; heating: 5.66 K
Steady heating changes true rate by 17.4 %
Thermal time 10 ns: transient shift -0.046 %
Reverse macrospin rate: 4.1e-66 1/us
Oxide thickness: 1.0 nm; field: 3.10 MV/cm
Rough breakdown field: 10 MV/cm
\end{verbatim}
